# Avalanche Breakdown in a Uniform Field with Unequal Ionization Coefficients: a numerical check

```python
# Result under test: in a uniform avalanche region of length L, with alpha pairs
# made per unit path by an electron and k*alpha by a hole, the steady flux
# diverges at alpha*L = ln(1/k)/(1-k), and beyond it the mean current grows at
# late times, though a single avalanche may still die out.
# Electrons move to +x, holes to -x; both fluxes are counted positive.
# Units in the example: nm, ps, MV/cm, eV. Silicon-like parameters are rough.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy import constants as const


def threshold(k):
    return 1.0 if abs(k - 1) < 1e-12 else np.log(1 / k) / (1 - k)


def flux_formula(alpha, k, length, electron_in, hole_in, seed_rate):
    if abs(k - 1) < 1e-12:
        return (electron_in + hole_in + seed_rate * length) / (1 - alpha * length)
    gain = np.exp((1 - k) * alpha * length)
    top = (1 - k) * (hole_in + electron_in * gain) + seed_rate / alpha * (gain - 1)
    return top / (1 - k * gain)


def transfer(alpha, beta, length, seed_rate=0.0):
    # Propagates (electron flux, hole flux, 1) from x=0 to x=length.
    rates = np.array([[alpha, beta, seed_rate],
                      [-alpha, -beta, -seed_rate], [0, 0, 0]])
    return expm(rates * length)


def flux_numeric(alpha, k, length, electron_in, hole_in, seed_rate):
    p = transfer(alpha, k * alpha, length, seed_rate)
    hole_out = (hole_in - p[1, 0] * electron_in - p[1, 2]) / p[1, 1]
    return electron_in + hole_out


# Steady fluxes and the position of the singularity, from the flux equations.
for k in (0.01, 0.2, 0.7, 1.0, 3.0):
    critical = brentq(lambda z: transfer(1.0, k, z)[1, 1], 1e-6, 8.0)
    assert abs(critical / threshold(k) - 1) < 1e-8
    for fraction in (0.3, 0.9, 1.1):
        for source in ((1, 0, 0), (0, 1, 0), (0, 0, 1), (0.4, 0.7, 0.2)):
            args = (1.3, k, fraction * threshold(k) / 1.3) + source
            numeric = flux_numeric(*args)
            assert abs(numeric / flux_formula(*args) - 1) < 1e-7
            assert (numeric > 0) == (fraction < 1)
# Without hole ionization, injected electrons give a flux that is only
# exponential in length and never diverges.
for length in (1.0, 5.0, 12.0):
    assert abs(flux_numeric(1, 0, length, 1, 0, 0) / np.exp(length) - 1) < 1e-7


def growth_rate(alpha, k, length, v_electron, v_hole):
    g = alpha * np.sqrt(k)
    if g * length < 1:
        theta = brentq(lambda t: t / np.sinh(t) - g * length, 1e-8, 60)
        m = g * np.cosh(theta)
    else:
        phi = brentq(lambda t: t / np.sin(t) - g * length, 1e-8, np.pi - 1e-8)
        m = g * np.cos(phi)
    return (alpha * (1 + k) - 2 * m) / (1 / v_electron + 1 / v_hole)


def growth_numeric(alpha, k, length, v_electron, v_hole, order=32):
    # Chebyshev collocation of the time-dependent flux equations.
    j = np.arange(order + 1)
    x = np.cos(np.pi * j / order)
    c = np.where((j == 0) | (j == order), 2.0, 1.0) * (-1.0) ** j
    diff = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(order + 1))
    diff -= np.diag(diff.sum(axis=1))
    diff *= 2 / length
    one = np.eye(order + 1)
    full = np.block([
        [v_electron * (alpha * one - diff), v_electron * k * alpha * one],
        [v_hole * alpha * one, v_hole * (k * alpha * one + diff)]])
    # No electron enters at x=0 (last node), no hole at x=L (first node).
    keep = np.delete(np.arange(2 * order + 2), [order, order + 1])
    values = np.linalg.eigvals(full[np.ix_(keep, keep)])
    return values[np.argmax(values.real)]


for k in (0.1, 0.29, 1.0, 2.0):
    for fraction in (0.7, 0.9, 1.0, 1.2, 1.8):
        for speeds in ((1.0, 0.6), (0.5, 1.0)):
            args = (1.0, k, fraction * threshold(k)) + speeds
            value = growth_numeric(*args)
            assert abs(value - growth_rate(*args)) < 1e-5
            if fraction != 1.0:
                assert (value.real > 0) == (fraction > 1)


def next_event(rate, dead, length, cells):
    # Probability that the next ionization by a right-mover falls in each cell.
    edges = np.linspace(0, length, cells + 1)
    centres = (edges[1:] + edges[:-1]) / 2
    path = np.maximum(edges[None, :] - centres[:, None] - dead, 0)
    return np.diff(1 - np.exp(-rate * path), axis=1)


def branching_matrix(alpha, beta, dead, length, cells=200):
    # Mean distance to ionization is kept at 1/alpha and 1/beta. The breakdown
    # length with dead space depends strongly on this choice of matching.
    by_e = next_event(1 / (1 / alpha - dead), dead, length, cells)
    by_h = next_event(1 / (1 / beta - dead), dead, length, cells)[::-1, ::-1]
    return np.block([[2 * by_e, by_e], [by_h, 2 * by_h]])


def branching_length(alpha, beta, dead):
    def determinant(length):
        matrix = branching_matrix(alpha, beta, dead, length)
        return np.linalg.det(np.eye(len(matrix)) - matrix)
    guess = threshold(beta / alpha) / alpha
    upper = 0.5 * guess
    assert determinant(upper) > 0
    while determinant(upper) > 0:
        upper += 0.05 * guess
        assert upper < 4 * guess
    root = brentq(determinant, upper - 0.05 * guess, upper)
    radius = max(abs(np.linalg.eigvals(branching_matrix(alpha, beta, dead, root))))
    assert abs(radius - 1) < 1e-4
    return root


# Worked example: rough silicon-like ionization coefficients.
PREFACTOR, B_ELECTRON, B_HOLE = 0.07, 1.2, 1.7   # 1/nm, MV/cm, MV/cm
V_PER_NM = 0.1                                # 1 MV/cm in V/nm


def coefficients(field, scale=1.0):
    return (PREFACTOR * np.exp(-scale * B_ELECTRON / field),
            PREFACTOR * np.exp(-scale * B_HOLE / field))


def breakdown_field(length, scale=1.0):
    def excess(field):
        a, b = coefficients(field, scale)
        return a * length - threshold(b / a)
    return brentq(excess, 0.05, 20, xtol=1e-13)


field = 0.4
alpha, beta = coefficients(field)
k = beta / alpha
critical = threshold(k) / alpha
local_branching = branching_length(alpha, beta, 0.0)
assert abs(local_branching / critical - 1) < 1e-3  # finite cell size

# Dead space before a carrier can ionize.
threshold_energy = 1.8
dead = threshold_energy / (field * V_PER_NM)
dead_length = branching_length(alpha, beta, dead)
short = 50.0
short_field = breakdown_field(short)
short_a, short_b = coefficients(short_field)
short_dead = threshold_energy / (short_field * V_PER_NM)
short_dead_length = branching_length(short_a, short_b, short_dead)

# Return of part of the total flux as electrons injected by the source.
feedback = 0.9


def loop_excess(f):
    a, b = coefficients(f)
    return feedback * flux_formula(a, b / a, critical, 1, 0, 0) - 1


feedback_field = brentq(loop_excess, 0.1, 0.39, xtol=1e-13)
p = transfer(*coefficients(feedback_field), critical)
assert abs(1 - feedback * (1 - p[1, 0] / p[1, 1])) < 1e-8

# Temperature: mean free path proportional to tanh(phonon energy/(2 kB T)).
# Only the exponents follow it; the prefactor is held fixed, which probably
# overstates the rise in breakdown field for real silicon.
phonon = 0.063
kb = const.k / const.e
heat_scale = np.tanh(phonon / (2 * kb * 300)) / np.tanh(phonon / (2 * kb * 400))
hot_field = breakdown_field(critical, heat_scale)
assert abs(hot_field / field - heat_scale) < 1e-8

# Donor charge: field highest where electrons enter.
donors = 1e16                                # cm^-3
tilt = (const.e * donors * 1e6 * critical * 1e-9
        / (11.7 * const.epsilon_0)) / 1e8     # MV/cm


def tilted_field(drop, slices=100):
    def closing(mean):
        product = np.eye(3)
        for u in (np.arange(slices) + 0.5) / slices:
            a, b = coefficients(mean + drop * (0.5 - u))
            product = transfer(a, b, critical / slices) @ product
        return product[1, 1]
    return brentq(closing, 0.3, 0.5)


assert abs(tilted_field(0.0) - field) < 1e-7
mean_tilted = tilted_field(tilt)

# Electron space charge, and tunnelling exponent for a one-band triangular
# barrier (gap 1.12 eV, effective mass 0.2); a two-band form gives a smaller one.
v_electron, v_hole = 100.0, 70.0              # nm/ps
matching_current = const.e * donors * v_electron * 1e5  # A/cm^2
tunnel_exponent = (4 * np.sqrt(2 * 0.2 * const.m_e) * (1.12 * const.e) ** 1.5
                   / (3 * const.e * const.hbar * field * 1e8))

print("Threshold alpha*L (dimensionless):")
for ratio in (0.01, 0.1, 0.5, 1.0, 2.0):
    print(f"  k = {ratio:.2f}: {threshold(ratio):.4f}")
print("Rough silicon-like example, 300 K")
print(f"prefactor = {PREFACTOR:.3f} 1/nm")
print(f"b electron, hole = {B_ELECTRON:.1f}, {B_HOLE:.1f} MV/cm")
print(f"field = {field:.3f} MV/cm")
print(f"alpha = {alpha:.6f} 1/nm")
print(f"k alpha = {beta:.6f} 1/nm")
print(f"k = {k:.4f}")
print(f"threshold alpha*L = {threshold(k):.4f}")
print(f"breakdown length = {critical:.1f} nm")
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
print(f"breakdown length = {critical / bohr_nm:.0f} bohr")
print(f"breakdown voltage = {field * V_PER_NM * critical:.2f} V")
print(f"branching-process length = {local_branching:.1f} nm")
print("L/Lcrit, Mn, Mp (dimensionless):")
for fraction in (0.5, 0.9, 0.99, 1.1):
    mn = flux_formula(alpha, k, fraction * critical, 1, 0, 0)
    mp = flux_formula(alpha, k, fraction * critical, 0, 1, 0)
    print(f"  {fraction:.2f}: {mn:.3f}, {mp:.3f}")
print(f"speeds electron, hole = {v_electron:.0f}, {v_hole:.0f} nm/ps")
for fraction in (0.9, 1.1):
    rate = growth_rate(alpha, k, fraction * critical, v_electron, v_hole)
    print(f"growth rate at {fraction:.1f} Lcrit = {rate:.4f} 1/ps")
print("Neglected effects")
print(f"feedback fraction = {feedback:.2f}")
print(f"field with feedback, same L = {feedback_field:.4f} MV/cm")
print(f"voltage with feedback = {feedback_field * V_PER_NM * critical:.2f} V")
print(f"phonon energy = {phonon:.3f} eV")
print(f"field at 400 K, same L = {hot_field:.4f} MV/cm")
print(f"field change at 400 K = {100 * (hot_field / field - 1):.1f} %")
print(f"donor density = {donors:.1e} cm^-3")
print(f"field drop from donors = {tilt:.4f} MV/cm")
print(f"mean breakdown field with drop = {mean_tilted:.4f} MV/cm")
print(f"ionization threshold = {threshold_energy:.1f} eV")
print(f"dead space = {dead:.1f} nm")
print(f"breakdown length with dead space = {dead_length:.1f} nm")
print(f"length change = {100 * (dead_length / critical - 1):.1f} %")
print(f"electron current matching donor charge = {matching_current:.2e} A/cm^2")
print(f"one-band tunnelling exponent = {tunnel_exponent:.1f} (dimensionless)")
print(f"Scaled region, L = {short:.0f} nm")
print(f"local breakdown field = {short_field:.4f} MV/cm")
print(f"local breakdown voltage = {short_field * V_PER_NM * short:.2f} V")
print(f"k in scaled region = {short_b / short_a:.4f}")
print(f"dead space in scaled region = {short_dead:.1f} nm")
print(f"length with dead space, same field = {short_dead_length:.1f} nm")
print("PASS")
```

Output:

```
Threshold alpha*L (dimensionless):
  k = 0.01: 4.6517
  k = 0.10: 2.5584
  k = 0.50: 1.3863
  k = 1.00: 1.0000
  k = 2.00: 0.6931
Rough silicon-like example, 300 K
prefactor = 0.070 1/nm
b electron, hole = 1.2, 1.7 MV/cm
field = 0.400 MV/cm
alpha = 0.003485 1/nm
k alpha = 0.000998 1/nm
k = 0.2865
threshold alpha*L = 1.7519
breakdown length = 502.7 nm
breakdown length = 9500 bohr
breakdown voltage = 20.11 V
branching-process length = 502.7 nm
L/Lcrit, Mn, Mp (dimensionless):
  0.50: 2.868, 1.535
  0.90: 18.704, 6.072
  0.99: 197.985, 57.437
  1.10: -21.194, -5.359
speeds electron, hole = 100, 70 nm/ps
growth rate at 0.9 Lcrit = -0.0572 1/ps
growth rate at 1.1 Lcrit = 0.0450 1/ps
Neglected effects
feedback fraction = 0.90
field with feedback, same L = 0.2063 MV/cm
voltage with feedback = 10.37 V
phonon energy = 0.063 eV
field at 400 K, same L = 0.4643 MV/cm
field change at 400 K = 16.1 %
donor density = 1.0e+16 cm^-3
field drop from donors = 0.0777 MV/cm
mean breakdown field with drop = 0.3968 MV/cm
ionization threshold = 1.8 eV
dead space = 45.0 nm
breakdown length with dead space = 592.3 nm
length change = 17.8 %
electron current matching donor charge = 1.60e+04 A/cm^2
one-band tunnelling exponent = 90.5 (dimensionless)
Scaled region, L = 50 nm
local breakdown field = 1.1502 MV/cm
local breakdown voltage = 5.75 V
k in scaled region = 0.6475
dead space in scaled region = 15.6 nm
length with dead space, same field = 74.1 nm
PASS
```
